# Equal site numbers in the cube-root law for Frenkel disorder

## Statement

**Conventions.** A Frenkel pair is a cation vacancy together with an interstitial cation. The crystal has $N$ cation sites, $\alpha N$ interstitial sites with $\alpha\ge 1$, and $cN$ pairs, with $0<c<1$. Adding one pair costs the free energy $G_0-Jc^{1/3}$ with $J>0$; this excludes the configurational entropy. Boltzmann's constant is $k$.

**The law with equal site numbers.** For $\alpha=1$, equilibrium requires

$$2kT\ln\frac{c}{1-c}=-G_0+Jc^{1/3}.$$

The disordered crystal is unstable against separation into regions of different $c$ where

$$\frac{J}{kT}>\frac{6}{c^{1/3}(1-c)}.$$

The right-hand side has its minimum at $c=1/4$. The threshold is therefore

$$K_1=8\cdot 4^{1/3},$$

which is 12.70. If $G_0$ is lowered at fixed $J$ and $T$, $c$ jumps when $J/kT>K_1$ and rises continuously when $J/kT\le K_1$.

**The assumption examined.** The law above sets $\alpha=1$. In the rock salt structure the centres of the small cubes provide two interstitial sites per cation, so a model that puts the interstitials there has $\alpha=2$.

**The correction.** With $\delta=1-1/\alpha$, the threshold $K_\alpha$, the critical fraction $c_\alpha$ and the critical formation energy are, to first order in $\delta$,

$$K_\alpha\simeq K_1\left(1-\frac{\delta}{6}\right),\qquad c_\alpha\simeq\frac14+\frac{\delta}{8},\qquad \frac{G_0}{kT}\simeq 8+2\ln 3 .$$

The last quantity has no first-order term. For $\alpha=2$, where $\delta=1/2$, the first correction lowers the threshold by one twelfth, to 11.64. Solving the model at $\alpha=2$ without expansion gives 11.67.

## Where the assumption enters

Let vacancies and interstitials be distributed at random, each over its own set of sites, with at most one defect per site. The number of arrangements of $n$ pairs is

$$W(n)=\binom{N}{n}\binom{\alpha N}{n},\qquad \frac{W(n+1)}{W(n)}=\frac{(N-n)(\alpha N-n)}{(n+1)^2}.$$

For large $N$ at fixed $c=n/N$, the ratio tends to $(1-c)(\alpha-c)/c^2$. One more pair therefore changes the total free energy by

$$\mu(c)=G_0-Jc^{1/3}+kT\ln\frac{c^2}{(1-c)(\alpha-c)}.$$

Equilibrium is $\mu=0$. Setting $\alpha=1$ merges the two factors in the denominator into $(1-c)^2$ and gives the law stated first. This is the step at which the assumption enters.

The site number has two separate effects, as the identity

$$\ln(\alpha-c)=\ln\alpha+\ln\left(1-\frac{c}{\alpha}\right)$$

shows. The constant $\ln\alpha$ can be absorbed into an effective formation energy $G_0-kT\ln\alpha$. It does not depend on $c$, so it leaves the stability condition unchanged. The second term describes the filling of the interstitial sites. It is weaker for larger $\alpha$, and it is what changes the threshold.

## Proof of the threshold

The crystal is locally unstable where $d\mu/dc<0$. Differentiation gives

$$\frac{d\mu}{dc}=kT\left(\frac2c+\frac1{1-c}+\frac1{\alpha-c}\right)-\frac J3c^{-2/3}.$$

The unstable range is therefore $J/kT>f_\alpha(c)$, with

$$f_\alpha(c)=3c^{2/3}\left(\frac2c+\frac1{1-c}+\frac1{\alpha-c}\right).$$

For $\alpha=1$ this reduces to $6/[c^{1/3}(1-c)]$.

To locate the minimum, put $u=c/(1-c)$ and $v=c/(\alpha-c)$. Then

$$\frac{df_\alpha}{dc}=3c^{-4/3}\left[u^2+v^2+\frac23(u+v)-\frac23\right].$$

Both $u$ and $v$ increase with $c$. The bracket is negative as $c\to0$ and grows without bound as $c\to1$, so it vanishes once. Hence $f_\alpha$ has a single minimum, and its value is $K_\alpha$. For $\alpha=1$ the condition becomes $3u^2+2u-1=0$, with the positive root $u=1/3$. This gives $c=1/4$ and $K_1=8\cdot4^{1/3}$.

If $J/kT\le K_\alpha$, $\mu$ increases strictly with $c$. Each $G_0$ then has one equilibrium fraction, which changes continuously. If $J/kT>K_\alpha$, $\mu$ rises, falls and rises again. The Maxwell construction then gives a value of $G_0$ at which two different fractions have equal free energy, and $c$ jumps between them as $G_0$ passes that value. On heating at constant $J$, such a jump requires $J/kT>K_\alpha$ at the temperature where it occurs.

## Proof of the first correction

**Threshold.** In terms of $\delta$,

$$\frac1{\alpha-c}=\frac{1-\delta}{1-c(1-\delta)},$$

whose derivative with respect to $\delta$ at $\delta=0$ is $-1/(1-c)^2$. At the minimum $\partial f/\partial c=0$, so the displacement of the minimum does not contribute to the first-order change of $K$:

$$\left.\frac{dK}{d\delta}\right|_{0}=-\left.\frac{3c^{2/3}}{(1-c)^2}\right|_{c=1/4}=-\frac{4^{4/3}}3=-\frac{K_1}{6}.$$

**Critical fraction.** At $\delta=0$ and $c=1/4$ one has $u=v$, so the bracket that fixes the minimum stays zero to first order if $du+dv=0$. There

$$du=\frac{16}{9}\,dc,\qquad dv=\frac{16}{9}\,dc-\frac49\,d\delta .$$

The condition gives $dc/d\delta=1/8$.

**Critical formation energy.** Setting $\mu=0$ at the critical point gives

$$\frac{G_0}{kT}=K_\alpha c_\alpha^{1/3}-\ln\frac{c_\alpha^2}{(1-c_\alpha)(\alpha-c_\alpha)}.$$

At $\alpha=1$ this equals $8+2\ln3$. Since $d\mu/dc=0$ at the critical point, the displacement of $c_\alpha$ again drops out at first order. The change of $K_\alpha$ contributes $-3c/(1-c)^2=-4/3$ per unit $\delta$, and the explicit change of $\ln(\alpha-c)$ contributes $1/(1-c)=4/3$. The two cancel.

**Bounds.** At fixed $c$, $f_\alpha$ decreases as $\alpha$ grows, and so does its minimum. In the limit $\alpha\to\infty$ one has $v=0$, the critical fraction is $3-\sqrt7$, and the threshold is 10.81. Within this model, every finite $\alpha\ge1$ therefore has a threshold above 10.81 and no higher than 12.70.

## Size of the correction in hot AgCl

**Model.** Take AgCl in the rock salt structure, with silver Frenkel pairs, interstitials at the small-cube centres, and an assumed temperature of 700 K. The compiled lattice constant is $a=$ 5.546 Å (Jana 2018, temperature not stated). The compiled static dielectric constant is $\varepsilon_s=$ 11.15 (Rakita 2019, 300 K). Both values are held fixed in the model.

**Interaction constant.** Let the defects carry charges $\pm e$, and let their interaction energy be that of a rock salt superlattice in a medium of dielectric constant $\varepsilon_s$. The pair density is $4c/a^3$, and a superlattice with nearest spacing $r$ has one pair per volume $2r^3$. Hence $r=a/(2c^{1/3})$. The interaction energy per cation site is

$$-\frac{2Me^2}{4\pi\varepsilon_0\varepsilon_s a}\,c^{4/3},$$

where $M$ is the Madelung constant of the rock salt lattice referred to the nearest spacing. Benson's formula gives it as

$$M=12\pi\sum_{m,n=1,3,5,\ldots}\operatorname{sech}^2\left(\frac\pi2\sqrt{m^2+n^2}\right),$$

which is 1.7476. Differentiating the energy with respect to $c$ yields $-Jc^{1/3}$ with

$$J=\frac{8Me^2}{3\cdot4\pi\varepsilon_0\varepsilon_s a}.$$

The model value is $J=$ 1.09 eV, so $J/kT=$ 18.0 at 700 K. The pair density does not involve $\alpha$, so the same $J$ applies to both site counts.

**Comparison.** The temperature limit in the table is $J/(kK_\alpha)$, below which the model has an unstable range of $c$.

| Quantity | $\alpha=1$ | First correction, $\delta=1/2$ | $\alpha=2$, solved |
|---|---:|---:|---:|
| Threshold of $J/kT$ | 12.70 | 11.64 | 11.67 |
| Critical fraction $c$ | 1/4 | 5/16 | 0.3123 |
| Critical $G_0/kT$ | 10.20 | 10.20 | 10.39 |
| Threshold of $J$ at the assumed temperature (eV) | 0.766 | 0.702 | 0.704 |
| Temperature limit (K) | 991.6 | 1082 | 1079 |

The solved threshold lies 8.1 % below the value for equal site numbers. The first correction overestimates this change: its threshold lies 0.25 % below the solved one. The temperature limit rises by 87 K.

At 700 K the model lies above the threshold for either site count, so the correction does not change the order of the transition. It does widen the unstable range of $c$. For $\alpha=1$ the range extends from 0.0422 to 0.606; for $\alpha=2$ it extends from 0.0407 to 0.739. The upper end moves more than the lower end because filling of the interstitial sites matters more at large $c$.

The absorbed constant is a separate shift. At 700 K, $kT\ln2$ is 0.0418 eV. If the equal-site law is fitted to the dilute limit of the $\alpha=2$ model, the fitted formation energy is lower than $G_0$ by this amount, while the threshold for $J/kT$ still requires the correction derived above.